# Why a positive binding energy does not guarantee paired dopants

Let a semiconductor contain mobile donors of density $N_D$ and fixed acceptors of density $N_A\ge N_D$. A donor beside an acceptor has an energy lower by $E_b>0$ than a donor far away. Let $T_{1/2}$ be the temperature at which half the donors are paired in equilibrium. If it depended on $E_b$ and Boltzmann's constant $k$ alone, dimensions would require $T_{1/2}=CE_b/k$ with a pure number $C$, the same for every doping level. But the crystal supplies another density, the density $N_s$ of sites on which a donor can sit, and a number $z$, the count of binding sites beside one acceptor. Dimensional analysis then allows

$$T_{1/2}=\frac{E_b}{k}\,f\!\left(\frac{N_A}{N_s},\frac{N_D}{N_A},z\right).$$

The sign of $E_b$ therefore cannot settle whether most donors are paired at a given temperature. The function $f$ must be found by counting sites, and in a dilute crystal it is small.

## A counter-example: lithium and gallium in germanium

Gallium replaces a germanium atom and becomes a negative acceptor. Lithium sits between the atoms as a positive donor, and it is mobile near room temperature. Take $N_A=10^{16}\ \mathrm{cm^{-3}}$ and $N_D=5\times10^{15}\ \mathrm{cm^{-3}}$.

The lattice constant is roughly $a=0.566$ nm. The tetrahedral interstitial sites form a copy of the diamond lattice shifted by half a cube diagonal, so there are eight per cubic cell:

$$N_s=\frac{8}{a^3}=4.41\times10^{22}\ \mathrm{cm^{-3}}.$$

Each gallium atom has $z=4$ of these sites at the distance $r_0=\sqrt3\,a/4=0.245$ nm. With a relative permittivity of about $\varepsilon=16$, the attraction between two point charges gives

$$E_b=\frac{e^2}{4\pi\varepsilon_0\varepsilon r_0}=\frac{1.44\ \mathrm{eV\,nm}}{16\times0.245\ \mathrm{nm}}=0.367\ \mathrm{eV}.$$

This is a model value: a macroscopic permittivity is doubtful at such a short distance. The numbers that follow illustrate the counting for this value of $E_b$.

At 300 K, $E_b/kT=14.2$. Comparing one bound state with one free state would give a free fraction

$$\frac{e^{-E_b/kT}}{1+e^{-E_b/kT}}=6.8\times10^{-7},$$

and at 350 K, where $E_b/kT=14.2\times300/350=12.2$, it would still be only about $5\times10^{-6}$. Practically every lithium ion would seem to be paired.

Now count the places. Follow one lithium ion in a volume $V$ while the others stay put. It can be free on about $N_sV$ sites, each with Boltzmann weight 1. It can be bound on $z$ sites beside each unoccupied acceptor, each with weight $e^{E_b/kT}$. If a fraction $\theta$ of the lithium is bound, the density of unoccupied acceptors is $N_A-\theta N_D$. The odds of being bound are therefore

$$\frac{\theta}{1-\theta}=\frac{z(N_A-\theta N_D)}{N_s}\,e^{E_b/kT}.$$

Since $N_A-\theta N_D\le N_A$, at 350 K

$$\frac{\theta}{1-\theta}\le\frac{4\times10^{16}}{4.41\times10^{22}}\,e^{12.17}=(9.07\times10^{-7})(1.93\times10^{5})=0.175,$$

which gives $\theta\le0.175/1.175=0.15$. At least 85 % of the lithium is free, although each pair is bound by twelve times $kT$. Solving the equation instead of bounding it gives $\theta=0.14$.

The energy favours any one bound site by a factor of about $2\times10^5$, but there are about a million free sites for every binding site. The second factor wins.

## The general statement

Assume that

1. the donors are mobile enough to reach equilibrium;
2. the acceptors are far apart and each binds at most one donor;
3. $E_b$ does not depend on temperature, and binding does not change the vibrational entropy;
4. interactions beyond the binding sites are neglected, and no second phase forms;
5. the crystal is dilute, $zN_A\ll N_s$.

Then the bound fraction obeys

$$\boxed{\frac{\theta}{1-\theta}=\frac{z(N_A-\theta N_D)}{N_s}\,e^{E_b/kT}}\tag{1}$$

and more than half the donors are bound if and only if $T<T_{1/2}$, where

$$\boxed{T_{1/2}=\frac{E_b}{k\,\ln\!\left[\dfrac{N_s}{z(N_A-N_D/2)}\right]}}\tag{2}$$

## Proof

**Counting the states.** Let the volume hold $A=N_AV$ acceptors, $D=N_DV$ donors and $S=N_sV$ donor sites. To form $P$ pairs, choose which $P$ acceptors are occupied, choose one of $z$ sites beside each, and place the other $D-P$ donors on the remaining sites. Those number $S$ up to a relative correction of order $zN_A/N_s$, which is $9\times10^{-7}$ in the example. The number of arrangements is

$$\Omega(P)=\binom{A}{P}z^P\binom{S}{D-P},$$

and the statistical weight of having $P$ pairs is $W(P)=\Omega(P)\,e^{PE_b/kT}$, because the energy is $-PE_b$.

**The most probable number of pairs.** The two binomial coefficients change by

$$\frac{\binom{A}{P+1}}{\binom{A}{P}}=\frac{A-P}{P+1},\qquad
\frac{\binom{S}{D-P-1}}{\binom{S}{D-P}}=\frac{D-P}{S-D+P+1},$$

so that

$$\frac{W(P+1)}{W(P)}=\frac{A-P}{P+1}\;\frac{D-P}{S-D+P+1}\;z\,e^{E_b/kT}.$$

As $P$ grows, both numerators fall and both denominators rise, so the ratio decreases steadily. $W$ therefore has a single peak, located where the ratio passes through 1. For large numbers the added 1's may be dropped, and $S-D+P\approx S$ because the crystal is dilute. With the pair density $n=P/V$, the peak condition is

$$n=\frac{z\,e^{E_b/kT}}{N_s}(N_A-n)(N_D-n).\tag{3}$$

Setting $n=\theta N_D$ and dividing by $N_D(1-\theta)$ gives (1).

**The peak is sharp.** Near the peak the logarithm of the ratio has the slope

$$-\left(\frac1{A-P}+\frac1P+\frac1{D-P}\right),$$

where a term of order $1/S$ has been dropped. This slope is the second derivative of $\ln W$, so the variance of $P$ is the inverse of the bracket. It grows in proportion to $V$, and the relative spread of $P$ falls as $1/\sqrt V$. In a large sample the most probable value is also the mean.

**Choosing the root.** Write $\alpha=z\,e^{E_b/kT}/N_s$. Dividing (3) by $\alpha$ and collecting terms gives

$$g(n)=n^2-bn+N_AN_D=0,\qquad b=N_A+N_D+\frac1\alpha .$$

Here $g(0)=N_AN_D>0$, while

$$g(N_D)=N_D^2-N_AN_D-N_D^2-\frac{N_D}{\alpha}+N_AN_D=-\frac{N_D}{\alpha}<0 .$$

One root lies between 0 and $N_D$ and the other lies above $N_D$. The physical one is the smaller:

$$n=\frac{b-\sqrt{b^2-4N_AN_D}}{2}=\frac{2N_AN_D}{b+\sqrt{b^2-4N_AN_D}} .$$

The second form follows on multiplying above and below by $b+\sqrt{b^2-4N_AN_D}$.

**The midpoint.** Rearrange (1) as

$$\frac{\theta}{(1-\theta)(N_A-\theta N_D)}=\frac{z}{N_s}\,e^{E_b/kT}.$$

The left side rises with $\theta$. The right side falls with $T$ because $E_b>0$. Hence $\theta$ falls as $T$ rises and passes through one half once. Putting $\theta=1/2$ into (1) makes the left side 1, so

$$e^{E_b/kT_{1/2}}=\frac{N_s}{z(N_A-N_D/2)},$$

and the logarithm of this is (2). This completes the proof.

## The entropy that frees the donors

When one pair dissociates, $P$ changes to $P-1$. From the ratios above, the configurational entropy $k\ln\Omega$ rises by

$$\Delta s=k\ln\frac{\Omega(P-1)}{\Omega(P)}=k\ln\frac{n\,N_s}{z(N_A-n)(N_D-n)} .$$

At the midpoint $n=N_D-n$, and this becomes

$$\Delta s=k\ln\frac{N_s}{z(N_A-N_D/2)}=\frac{E_b}{T_{1/2}} .$$

Dissociation costs the energy $E_b$ and gains $T\Delta s$. At $T_{1/2}$ the two are equal. In the example

$$\frac{\Delta s}{k}=\ln\frac{4.41\times10^{22}}{4\times7.5\times10^{15}}=\ln(1.47\times10^6)=14.2 .$$

A separate calculation summed over all 16 occupations of the four sites beside a gallium atom, with point-charge energies that include the repulsion between lithium ions. It took the entropy from the partition function 1 K below and 1 K above the midpoint. The entropy gained per released ion was $14.202\,k$, against $14.201\,k$ from the formula. This agreement checks the energy balance and not the number of sites: at fixed composition, with almost no gallium atom holding two ions, the entropy per released ion must equal $E_b/T$. The site count enters through the bound fraction, which in the same calculation agreed with (1) to within 0.001 at five temperatures from 250 to 450 K.

## Reading the numbers

Equation (2) gives for the example

$$T_{1/2}=\frac{0.3672\ \mathrm{eV}}{(8.617\times10^{-5}\ \mathrm{eV/K})\times14.20}=300\ \mathrm K .$$

With $N_D/N_A=1/2$ held fixed, the midpoint moves with doping:

| $N_A$ (cm$^{-3}$) | $E_b/kT_{1/2}$ | $T_{1/2}$ (K) | $\theta$ at 300 K |
|---|---|---|---|
| $10^{15}$ | 16.5 | 258 | 0.11 |
| $10^{16}$ | 14.2 | 300 | 0.50 |
| $10^{17}$ | 11.9 | 358 | 0.88 |

Each tenfold rise in density lowers the logarithm in (2) by $\ln10=2.3$. At one temperature and one binding energy, the same pair of elements is mostly free in the first crystal and mostly paired in the third.

The change with temperature is gradual. Solving (1) for $T$ at a chosen $\theta$ gives

$$T(\theta)=\frac{E_b}{k\ln\!\left[\dfrac{\theta N_s}{(1-\theta)\,z\,(N_A-\theta N_D)}\right]} .$$

For $N_A=10^{16}\ \mathrm{cm^{-3}}$ the lithium is 90 % bound at 255 K and 10 % bound at 362 K. No phase transition is involved: since $b>N_A+N_D$, the quantity under the root obeys $b^2-4N_AN_D>(N_A-N_D)^2\ge0$, so $n$ is a smooth function of $T$.

A Monte Carlo simulation tested the law without using it. Lithium ions were moved between randomly chosen sites among the 32,768 interstitial sites of a diamond lattice, and the energy fell by $E_b$ for each gallium atom with at least one lithium neighbour. With 150 gallium atoms, 75 lithium ions and $E_b/kT=4.288$, the bound fraction was 0.504, against 0.500 from (1). With 50 and 25 ions and the same $E_b/kT$, it was 0.285, against 0.277. Exact counting for these small and not very dilute boxes gives 0.505 and 0.279; the remaining differences are of the size of the sampling error, about 0.005. Dilution alone had released a large part of the bound lithium. Raising $E_b/kT$ to 5.387, the midpoint value for the diluted crystal, restored the fraction to 0.500.

## Limits and a second case

**Dilution or heating.** When $\theta\ll1$, equation (1) reduces to

$$\theta\approx\frac{zN_A}{N_s}\,e^{E_b/kT}.$$

At fixed temperature this vanishes in proportion to $N_A$, however large the finite $E_b$. At 450 K in the example $E_b/kT=9.47$, and the estimate is $(9.07\times10^{-7})\,e^{9.47}=0.012$, in agreement with the full solution.

**Cooling.** As $T\to0$ equation (1) can hold only if $\theta\to1$. For $N_D<N_A$, setting $\theta\approx1$ everywhere except in $1-\theta$ gives

$$1-\theta\approx\frac{N_s}{z(N_A-N_D)}\,e^{-E_b/kT}.$$

For equal densities $N_A-\theta N_D=N_A(1-\theta)$, and the result is different:

$$1-\theta\approx\sqrt{\frac{N_s}{zN_A}}\;e^{-E_b/2kT}.$$

The free fraction then has half the activation energy, because the only empty acceptors are those left by dissociation: their density equals that of the free donors, so the rate of recapture varies as the square of the free fraction.

**Pairs of like atoms.** Suppose that dopants of one kind, with site fraction $x$, bind on neighbouring lattice sites, where $z$ now denotes the number of nearest neighbours of a site. Let $c_1$ and $c_2$ be the numbers of single atoms and pairs per site. There are $z/2$ bonds per site, so $c_2=(z/2)c_1^2e^{E_b/kT}$. With $c_1=(1-\theta)x$ and $\theta=2c_2/x$,

$$\frac{\theta}{(1-\theta)^2}=zx\,e^{E_b/kT},\qquad kT_{1/2}=\frac{E_b}{\ln[2/(zx)]} .$$

This holds only if a third atom is bound much less strongly. Suppose instead that every contact gains $E_b$ on the diamond lattice. A triple is a central atom with two of its four neighbours, which can be chosen in six ways, so $c_3=6c_1^3e^{2E_b/kT}$. At the supposed midpoint $4c_1e^{E_b/kT}=1$, which gives $c_3=6c_1/16$. The triples would then hold $3c_3=1.1\,c_1$ atoms per site, slightly more than the pairs, which hold $2c_2=c_1$. Clusters of four and five atoms would hold more again, $1.4\,c_1$ and $1.8\,c_1$. Counting pairs alone fails there: a lattice gas with four neighbours condenses when $c_1$ reaches about $e^{-2E_b/kT}$, far below the $e^{-E_b/kT}/4$ of the supposed midpoint in a dilute crystal, so in equilibrium the atoms would separate as a dense phase first. Dilution at fixed temperature still frees the atoms, since $c_2/c_1\propto c_1$ and $c_3/c_1\propto c_1^2$.

## What pairing does to the doping

A lithium–gallium pair is neutral. It removes one positive and one negative charge together, so the net acceptor density $N_A-N_D=5\times10^{15}\ \mathrm{cm^{-3}}$ does not depend on $\theta$. What changes is the density of charged centres that can scatter holes,

$$(N_A-\theta N_D)+(1-\theta)N_D=N_A+N_D-2\theta N_D .$$

At 300 K this is $1.0\times10^{16}\ \mathrm{cm^{-3}}$. It would be $5\times10^{15}$ if all the lithium were paired and $1.5\times10^{16}$ if none were.

## How far the model can be trusted

For lithium and gallium in germanium an important uncertainty is $E_b$ itself. An error of 0.05 eV, for instance, would move the 300 K midpoint by 41 K. If release of an ion also raised the vibrational entropy by $k$, the midpoint would fall by 20 K; if it lowered it by $k$, the midpoint would rise by 23 K. Counting as bound every site where the attraction exceeds $2kT$ raises it by 5 K, and screening by holes and free lithium lowers it by about 1 K. At the midpoint about $2\times10^{-5}$ of the lithium shares a gallium atom with another lithium ion if only the four nearest sites are counted (about $5\times10^{-5}$ with the next shells included), and 0.6 % of the unpaired gallium is neutral. Errors of these sizes would make the value of 300 K uncertain by some tens of kelvin, while the logarithmic dependence on density follows from the counting. The error in $E_b$ could also be larger. With $E_b=0.50$ eV the midpoint would be 409 K, and only 11 % of the lithium would be free at 350 K. The example therefore shows what counting does at a given binding energy; it does not predict how much lithium is paired in a real germanium crystal.

Equilibrium also needs time. Let $R=e^2/(4\pi\varepsilon_0\varepsilon kT)$ be the distance at which the attraction equals $kT$; at 300 K it is $r_0E_b/kT=3.5$ nm. Around an acceptor that captures lithium at $r_0$, the steady inward current of lithium with density $c(r)$ and diffusion coefficient $\mathcal D$ is

$$J=4\pi r^2\mathcal D\left(\frac{dc}{dr}+\frac{R}{r^2}\,c\right)=4\pi r^2\mathcal D\,e^{R/r}\frac{d}{dr}\!\left(c\,e^{-R/r}\right).$$

Dividing by $4\pi r^2\mathcal D\,e^{R/r}$ and integrating from $r_0$, where $c=0$, to infinity, where $c=c_\infty$, gives

$$\frac{J}{4\pi\mathcal D}\,\frac{1-e^{-R/r_0}}{R}=c_\infty,\qquad J\approx4\pi\mathcal DRc_\infty .$$

One lithium ion among free acceptors of density $N_A-\theta N_D$ is therefore captured after about $1/[4\pi\mathcal DR(N_A-\theta N_D)]$. Rough diffusion data, a prefactor of $2.5\times10^{-3}\ \mathrm{cm^2/s}$ and a barrier of 0.5 eV, give 3 s at the 300 K midpoint. For $N_A=10^{15}\ \mathrm{cm^{-3}}$ the time at the 258 K midpoint is 10 minutes.

Lithium could also leave solution as a separate phase. A rough solubility of $7\times10^{13}\ \mathrm{cm^{-3}}$ in undoped germanium at 300 K, together with the lower electron density in the gallium-doped crystal, implies that at the example's hole density a lithium-rich phase would be in equilibrium with about $6\times10^{16}\ \mathrm{cm^{-3}}$ of free lithium. The example has only $2.5\times10^{15}$, so by this estimate no such phase forms. The larger figure is not the amount that could be dissolved: added lithium compensates the gallium and removes the holes. In this estimate the limit for free lithium is about thirteen times the hole density (about nine times if the intrinsic density is taken as $2.4\times10^{13}$ instead of $2.0\times10^{13}\ \mathrm{cm^{-3}}$), which is close to $N_A-N_D$ while holes are the main carriers. Free lithium cannot exceed the total, so the crystal saturates only when $N_A-N_D$ has fallen to about $N_A/13$ or less, that is, when the total lithium density is close to $N_A$. With pairing included, saturation at 300 K comes at about $0.96\,N_A$.

Fast cooling can break the assumption of equilibrium. If the dopants stop moving during cooling, equation (1) must be used with the temperature at which they stopped. In the example, cooling too fast for the ions to respond would carry the 14 % paired at 350 K down to 300 K, where equilibrium gives 50 %. By the estimate above, the lithium would then approach equilibrium within seconds; a lasting frozen distribution needs slower dopants or a lower temperature. The numerical output below lists the main values.

## Numbers as computed

```
Ge lattice constant (rough): 0.566 nm
relative permittivity (rough): 16
Li sites N_s: 4.412e+22 cm^-3; z = 4
Li-Ga distance: 0.2451 nm
second shell: 6 sites at 0.2830 nm
binding energy E_b: 0.3672 eV
Li diffusion (rough): 0.0025 cm^2/s, 0.5 eV
Monte Carlo, bound fraction of Li:
  number of Li sites: 32768
  150 Ga, 75 Li, E_b/kT=4.288: MC 0.504, law 0.500
  50 Ga, 25 Li, E_b/kT=5.387: MC 0.500, law 0.500
  50 Ga, 25 Li, E_b/kT=4.288: MC 0.285, law 0.277
Half-binding temperature, N_Li = N_Ga/2:
  N_Ga=1e+15 cm^-3: 258.2 K = -14.9 C, E_b/kT=16.50
  N_Ga=1e+16 cm^-3: 300.1 K = 26.9 C, E_b/kT=14.20
  N_Ga=1e+17 cm^-3: 358.1 K = 85.0 C, E_b/kT=11.90
Main case: N_Ga=1e+16, N_Li=5e+15 cm^-3
  90 % bound at 255.0 K
  10 % bound at 362.1 K
  entropy per released Li: law 14.201 k, numerical 14.202 k
  bound fraction at 250 K: 0.9249
  bound fraction at 300 K: 0.5007
  bound fraction at 350 K: 0.1405
  bound fraction at 400 K: 0.0363
  bound fraction at 450 K: 0.0115
  at 300 K for the three N_Ga: 0.112, 0.501, 0.882
  E_b/kT at 300 K: 14.20
  false two-state free fraction, 300 K: 6.78e-07
  charged centres at 300 K: 9.99e+15 cm^-3
  same if all Li were paired: 5.00e+15 cm^-3
  same if no Li were paired: 1.50e+16 cm^-3
Neglected effects, each at T_half of its N_Ga:
  N_Ga=1e+15 cm^-3: far sites +2.5 K, screening -0.4 K
    neutral Ga 8.2e-04, n_i 1.4e+12 cm^-3
    Li in multiple binding 5.1e-06, capture time 6.0e+02 s
  N_Ga=1e+16 cm^-3: far sites +4.6 K, screening -1.3 K
    neutral Ga 6.1e-03, n_i 2.0e+13 cm^-3
    Li in multiple binding 2.1e-05, capture time 3.0e+00 s
  N_Ga=1e+17 cm^-3: far sites +9.5 K, screening -4.6 K
    neutral Ga 4.2e-02, n_i 3.1e+14 cm^-3
    Li in multiple binding 8.6e-05, capture time 1.6e-02 s
  main case, release entropy +1k / -1k: -19.7 / +22.7 K
  main case, E_b changed by 0.05 eV: 40.9 K
  Ga sharing a Li site, N_Ga=1e+17: 2.7e-05
  Li solubility, undoped, 300 K (rough): 7e+13 cm^-3
  main case, 300 K: free Li 2.5e+15, limit 6e+16 cm^-3
```
